# What constant stress is equivalent to a linear voltage ramp?

**Question**

I model a ZrO₂ DRAM capacitor by the constant-voltage lifetime

$$\tau(V)=\tau_0\left(\frac{V_0}{V}\right)^m ,$$

where $\tau_0$ is the lifetime at a reference voltage $V_0$ and the exponent has the assumed value $m$ = 20. Damage accumulates linearly in consumed life. I ramp a fresh capacitor from zero, $V=Rt$, with $R$ = 0.01 V/s, and it breaks down at $V_f$ = 3.0 V (a made-up reading).

1. How long must a constant stress at $V_f$ last to consume the same life?
2. What is the lifetime at $V_u$ = 1.2 V?
3. Which final stretch of the ramp consumes a fraction $f$ = 0.9 of the life?
4. Where does breakdown occur at $R'$ = 1 V/s, and how do the two ramps determine $m$?

**Answer**

Take identical fresh capacitors at one fixed temperature, with the full applied voltage across the dielectric and the power law valid at every voltage reached. All numbers below belong to this model.

Linear accumulation means that an interval $dt$ at voltage $V$ consumes the fraction $dt/\tau(V)$ of the life, regardless of earlier stress and without recovery. The consumed life is therefore

$$D(t)=\int_0^t\frac{dt'}{\tau(V(t'))},$$

and breakdown occurs at $D=1$.

**1. Equivalent time**

On the ramp $dt'=dV'/R$, so on reaching the voltage $V$

$$D=\frac{1}{R\tau_0V_0^m}\int_0^{V}V'^{\,m}\,dV'=\frac{V^{m+1}}{(m+1)R\tau_0V_0^m}.\tag{1}$$

A constant stress at $V_f$ lasting $t_{\rm eq}$ consumes

$$D=\frac{t_{\rm eq}}{\tau(V_f)}=\frac{t_{\rm eq}V_f^m}{\tau_0V_0^m}.$$

Equate this to (1) at $V=V_f$. The factor $\tau_0V_0^m$ cancels, leaving

$$\boxed{t_{\rm eq}=\frac{V_f}{R\,(m+1)}}\tag{2}$$

The condition $D=1$ was not used, so (2) also holds for a ramp stopped before breakdown. With the data,

$$t_{\rm eq}=\frac{3.0\ \mathrm{V}}{(0.01\ \mathrm{V/s})\times 21}=14.3\ \mathrm{s},$$

whereas the ramp itself lasts $V_f/R$ = 300 s.

**2. Lifetime at the lower voltage**

This ramp ends in breakdown, so $D=1$ and $\tau(V_f)=t_{\rm eq}$. The power law then gives

$$\tau(V_u)=t_{\rm eq}\left(\frac{V_f}{V_u}\right)^m=(14.3\ \mathrm{s})\left(\frac{3.0\ \mathrm{V}}{1.2\ \mathrm{V}}\right)^{20},$$

which is **1.30 × 10⁹ s**. Inserting the ramp duration in place of $t_{\rm eq}$ would overstate this lifetime by the factor $m+1$.

**3. Where the life is consumed**

Dividing (1) by its value at breakdown gives $D=(V/V_f)^{m+1}$. The final stretch begins at the voltage $V_f-\Delta V$ where $D=1-f$, so

$$\Delta V=V_f\left[1-(1-f)^{1/(m+1)}\right]=0.312\ \mathrm{V}.$$

The fraction 0.9 of the life is thus consumed in the last $\Delta V/R$ = 31.2 s of the ramp.

**4. The faster ramp**

Setting $D=1$ in (1) gives $V_f^{m+1}=(m+1)R\tau_0V_0^m$. The breakdown voltage therefore scales as $R^{1/(m+1)}$:

$$V_f'=V_f\left(\frac{R'}{R}\right)^{1/(m+1)}=(3.0\ \mathrm{V})\left(\frac{1\ \mathrm{V/s}}{0.01\ \mathrm{V/s}}\right)^{1/21}=3.74\ \mathrm{V}.$$

Taking logarithms and solving for the exponent gives

$$m=\frac{\ln(R'/R)}{\ln(V_f'/V_f)}-1,$$

so the breakdown voltages at two ramp rates determine $m$ without knowledge of $\tau_0$.